**EKV squared-logarithm interpolation against the charge-based saturated current**

With v the pinch-off-minus-source voltage in thermal voltages and q the normalized source charge, the reference current is i = q² + q, where 2q + ln q = v. The interpolation ln²(1 + e^(v/2)) is at most 21.4 % off for −10 ≤ v ≤ 40; this is an underestimate at v ≈ −0.57. The other extremum is an overestimate of 13.5 %, close to e⁻², at v ≈ 16.7.

The program asserts that direct integration of the transport equations reproduces q and i, and that a scan of the window finds the same extrema as the analytic stationarity condition. It also asserts the logarithmic slopes, the hand estimates and, on a grid, the inequalities used to show that there are two extrema. For a rough long-channel silicon transistor it sizes nonlinear bulk charge, degeneracy, confinement and gate depletion. An upper estimate of their sum is about 6 % at the worst point, well below the interpolation error, and about 25 % at v = 40, where the actual sum may be about half as large and so comparable with the interpolation error.

## Verification by program

```python
# Result under test: the interpolation i_a = ln(1+exp(v/2))^2 of the saturated
# MOS current departs from the charge-based current i = q^2 + q, where
# 2q + ln q = v, by at most about 21 % (too low, moderate inversion); the
# only other extremum is about exp(-2) too high (strong inversion).
#   v : (pinch-off voltage - source voltage) / thermal voltage
#   q : source inversion charge / (2 n Cox UT);  s : ln(1+exp(v/2))
#   i : current / (2 n mu Cox (W/L) UT^2);  n : slope factor
# The second part sizes neglected effects for a rough silicon nMOSFET.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq
from scipy.special import lambertw


def charge(v):
    return lambertw(2 * np.exp(v)).real / 2


def current(v):
    return charge(v) ** 2 + charge(v)


def root_interp(v):
    return np.logaddexp(0.0, v / 2)


def error(v):
    return root_interp(v) ** 2 / current(v) - 1


def Q(s):  # charge at which both logarithmic slopes agree
    return s / (-np.expm1(-s)) - 1


def H(s):  # zero at an extremum of the error
    return 2 * Q(s) + np.log(Q(s)) - 2 * np.log(np.expm1(s))


def bias(s):
    return 2 * np.log(np.expm1(s))


# Charge and current by integrating the transport equations in v
points = np.array([-10.0, -0.5, 5.0, 17.0, 40.0])
sol = solve_ivp(lambda v, y: [1 / (1 + 2 * np.exp(y[0])), np.exp(y[0])],
                (-25, 40), [-25.0, np.exp(-25.0)], method="DOP853",
                t_eval=points, rtol=1e-10, atol=1e-15, max_step=0.5)
assert sol.success
assert np.allclose(np.exp(sol.y[0]), charge(points), rtol=1e-6, atol=0)
assert np.allclose(sol.y[1], current(points), rtol=1e-6, atol=0)

# Logarithmic slopes against finite differences
h = 1e-4
slope_exact = (np.log(current(points + h)) - np.log(current(points - h))) / (2 * h)
slope_int = (np.log(root_interp(points + h)) - np.log(root_interp(points - h))) / h
s_pts = root_interp(points)
assert np.allclose(slope_exact, 1 / (1 + charge(points)), rtol=1e-6)
assert np.allclose(slope_int, -np.expm1(-s_pts) / s_pts, rtol=1e-6)

# Weak-inversion law of the error
assert abs(error(-16.0) / (-np.exp(-8.0)) - 1) < 1e-3

# Extrema from H(s) = 0 against a brute scan of the window
s_low, s_high = brentq(H, 0.05, 1.0), brentq(H, 1.0, 30.0)
v_low, v_high = bias(s_low), bias(s_high)
scan = np.linspace(-10, 40, 50001)
scan_error = error(scan)
assert abs(scan[np.argmin(scan_error)] - v_low) < 2e-3
assert abs(scan[np.argmax(scan_error)] - v_high) < 2e-3
assert abs(np.max(np.abs(scan_error)) - abs(error(v_low))) < 1e-6
wide = error(np.arange(-20, 100.01, 0.05))
turns = int(np.sum(np.diff(np.sign(np.diff(wide))) != 0))
assert turns == 2

# Ingredients of the proof that there are exactly two extrema
for s in (0.3, 1.0, 3.0, 8.0):
    b = s / np.expm1(s)
    formula = (1 - b * (1 + 2 * Q(s))) / (Q(s) * (-np.expm1(-s)))
    assert abs((H(s + h) - H(s - h)) / (2 * h) - formula) < 1e-6
grid = np.arange(1, 401) * 0.05
b_grid = grid / np.expm1(grid)
K_grid = 1 / b_grid - 1 - 2 * Q(grid)
assert np.all(np.diff(K_grid, 2) > 0)
assert np.all(np.diff(b_grid, 2) / 0.05 ** 2 < 1 / 6)
assert np.sum(np.diff(np.sign(K_grid)) != 0) == 1 and H(1.0) < 0

# Hand estimates
v_high_est = 2 * np.exp(2) + 2
assert abs(v_high_est - v_high) < 0.1
assert abs(error(v_high) - np.exp(-2)) < 2e-4
small = 0.01
assert abs((H(small) + np.log(2 * small) - small / 6) / small ** 2 - 5 / 72) < 1e-3
v_half = bias(0.5)
assert abs(error(v_half) - error(v_low)) < 3e-3
s_iter = 0.5
for _ in range(30):
    s_iter = 0.5 * np.exp(s_iter / 6 + 5 * s_iter ** 2 / 72)
assert abs(s_iter - s_low) < 1e-3
v_zero = brentq(error, v_low, v_high)

# Rough silicon nMOSFET (SI units inside)
e, m0, hbar = const.e, const.m_e, const.hbar
T, t_ox, N_a, n_i, V_fb = 300.0, 4e-9, 4e23, 1e16, -1.0
W, L, mu, v_sat, V_d, N_gate = 10e-6, 10e-6, 0.04, 1e5, 1.8, 1e26
UT = const.k * T / e
eps_si, eps_ox = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
C_ox = eps_ox / t_ox
gamma = np.sqrt(2 * e * eps_si * N_a) / C_ox
phi2 = 2 * UT * np.log(N_a / n_i)


def slope_factor(psi):
    return 1 + gamma / (2 * np.sqrt(psi))


def pinch_potential(v):
    def mismatch(psi):
        n = slope_factor(psi)
        return (psi - phi2) / UT + np.log((n - 1) / (2 * n)) - v
    return brentq(mismatch, 0.2, 5.0, xtol=1e-14)


def surface_potential(psi_p, V):
    drive = psi_p + gamma * np.sqrt(psi_p)

    def balance(psi):
        carriers = UT * np.exp((psi - phi2 - V) / UT)
        return drive - psi - gamma * np.sqrt(psi + carriers)
    return brentq(balance, 0.2, psi_p + 1e-6, xtol=1e-15, rtol=1e-15)


def sheet_current(v):  # nonlinear bulk charge, integrated over channel voltage
    psi_p = pinch_potential(v)
    volts = np.linspace(0, (v + 25) * UT, 801)
    psi = np.array([surface_potential(psi_p, V) for V in volts])
    q_volts = psi_p - psi + gamma * (np.sqrt(psi_p) - np.sqrt(psi))
    return simpson(q_volts, x=volts) / (2 * slope_factor(psi_p) * UT ** 2)


assert abs(sheet_current(-10.0) / current(-10.0) - 1) < 1e-3


def device(v):
    psi_p = pinch_potential(v)
    n = slope_factor(psi_p)
    V_g = V_fb + psi_p + gamma * np.sqrt(psi_p)
    return n, V_g, 2 * n * mu * C_ox * W / L * UT ** 2


def level(field):  # lowest level of a triangular well, in volts
    m_z = 0.916 * m0
    return ((hbar ** 2 / (2 * m_z)) ** (1 / 3)
            * (9 * np.pi * e * field / 8) ** (2 / 3)) / e


def neglected(v):
    q, n = charge(v), device(v)[0]
    psi = surface_potential(pinch_potential(v), 0.0)
    Q_b, Q_i = gamma * C_ox * np.sqrt(psi), 2 * n * C_ox * UT * q
    F_b, F = Q_b / eps_si, (Q_b + Q_i / 2) / eps_si
    dos = 2 * 0.19 * m0 / (np.pi * hbar ** 2)  # two valleys, two spins
    fill = Q_i / e / (dos * e * UT)
    shift_deg = np.log(np.expm1(fill) / fill)
    shift_qm = (level(F) - level(F_b)) / UT
    drop = ((Q_b + Q_i) ** 2 - Q_b ** 2) / (2 * e * eps_si * N_gate)
    shift_gate = drop / (n * UT)
    F0 = 0.67e8  # rough field scale of the mobility loss, V/m
    mob = (1 + (F_b / F0) ** 1.6) / (1 + (F / F0) ** 1.6) - 1
    short = np.sqrt(2 * eps_si * (V_d - 2 * q * UT) / (e * N_a)) / L
    return {"bulk": sheet_current(v) / current(v) - 1,
            "deg": -shift_deg / (1 + q), "qm": -shift_qm / (1 + q),
            "gate": -shift_gate / (1 + q), "mob": mob,
            "vel": -mu * 2 * q * UT / (L * v_sat), "short": short,
            "E_ox": (Q_b + Q_i) / eps_ox}


cases = [("v=-10", -10.0), ("lowest", v_low), ("zero", v_zero),
         ("highest", v_high), ("v=40", 40.0)]
effects = [neglected(v) for v in (v_low, v_high, 40.0)]
shifts = [sum(abs(x[k]) for k in ("bulk", "deg", "qm", "gate")) for x in effects]
assert shifts[0] < abs(error(v_low))
assert shifts[2] > abs(error(40.0))

# Gate tunnelling through the trapezoidal oxide barrier at v = 40
barrier, m_ox = 3.1, 0.42 * m0
E_ox = effects[2]["E_ox"]
left = 1 - E_ox * t_ox / barrier
assert 0 < left < 1
B = 4 * np.sqrt(2 * m_ox) * (barrier * e) ** 1.5 / (3 * hbar * e)
A = e ** 3 / (8 * np.pi * const.h * barrier * e)
J_gate = A * E_ox ** 2 / (1 - np.sqrt(left)) ** 2 * np.exp(-B * (1 - left ** 1.5) / E_ox)
I_40 = device(40.0)[2] * current(40.0)
reverse = current(40.0 - V_d / UT) / current(40.0)
assert J_gate * W * L / I_40 < 1e-6 and reverse < 1e-6

print(f"Largest |error| in window: {100*abs(error(v_low)):.2f} %")
print(f"Number of extrema found, v=-20..100: {turns}")
print(f"s at lowest error: {s_low:.4f}; iterated estimate {s_iter:.4f}")
print(f"s at highest error: {s_high:.4f}")
print(f"H(1) = {H(1.0):.4f}")
print(f"Estimate s=1/2: v={v_half:.4f}, q={charge(v_half):.4f}")
print(f"Error at s=1/2: {100*error(v_half):.2f} %")
print(f"Estimate of highest: v={v_high_est:.3f}, exp(-2)={100*np.exp(-2):.2f} %")
print("Dimensionless: case, v, q, i, i_a, error in %")
for name, v in cases:
    print(f"{name}: {v:.4f} {charge(v):.5g} {current(v):.5g} "
          f"{root_interp(v)**2:.5g} {100*error(v):.2f}")
print(f"T = {T:.0f} K, UT = {1e3*UT:.3f} mV")
print(f"Oxide {t_ox*1e9:.1f} nm, Cox = {C_ox*1e2:.4f} uF/cm2")
print(f"Body doping {N_a*1e-6:.1e} cm^-3, n_i {n_i*1e-6:.0e} cm^-3")
print(f"Gate doping {N_gate*1e-6:.0e} cm^-3, flat band {V_fb:.1f} V")
print(f"W = {W*1e6:.0f} um, L = {L*1e6:.0f} um, drain {V_d:.1f} V")
print(f"Mobility {mu*1e4:.0f} cm2/Vs, v_sat {v_sat*1e2:.0e} cm/s")
print(f"Body factor {gamma:.4f} V^0.5, 2 phi_F = {phi2:.4f} V")
print("Device: case, V_P-V_S (V), V_G (V), n, I (uA), I_a (uA)")
for name, v in cases:
    n, V_g, I_spec = device(v)
    print(f"{name}: {v*UT:.4f} {V_g:.3f} {n:.4f} "
          f"{1e6*I_spec*current(v):.4g} {1e6*I_spec*root_interp(v)**2:.4g}")
print("Neglected effects, rough or upper estimates in %: lowest, highest, v=40")
labels = [("bulk", "Nonlinear bulk charge"), ("deg", "Degeneracy"),
          ("qm", "Quantum confinement"), ("gate", "Gate depletion"),
          ("mob", "Mobility at source, relative to depletion charge alone"),
          ("vel", "Velocity saturation (field ratio only, no drain charge)"),
          ("short", "Channel shortening (common)")]
for key, label in labels:
    print(label + ": " + ", ".join(f"{100*x[key]:.2f}" for x in effects))
print("Sum of first four sizes: " + ", ".join(f"{100*x:.1f}" for x in shifts))
print("Oxide field (MV/cm): " + ", ".join(f"{x['E_ox']*1e-8:.2f}" for x in effects))
print(f"Gate tunnelling / drain current at v=40: {J_gate*W*L/I_40:.1e}")
print(f"Reverse / forward current at v=40: {reverse:.1e}")
print("PASS")
```

Running it gives:

```
Largest |error| in window: 21.44 %
Number of extrema found, v=-20..100: 2
s at lowest error: 0.5609; iterated estimate 0.5612
s at highest error: 8.3546
H(1) = -0.4600
Estimate s=1/2: v=-0.8655, q=0.2535
Error at s=1/2: -21.32 %
Estimate of highest: v=16.778, exp(-2)=13.53 %
Dimensionless: case, v, q, i, i_a, error in %
v=-10: -10.0000 4.5396e-05 4.5398e-05 4.5096e-05 -0.67
lowest: -0.5694 0.30653 0.40049 0.31461 -21.44
zero: 4.9294 2.0949 6.4837 6.4837 0.00
highest: 16.7088 7.3566 61.476 69.8 13.54
v=40: 40.0000 18.54 362.27 400 10.41
T = 300 K, UT = 25.852 mV
Oxide 4.0 nm, Cox = 0.8633 uF/cm2
Body doping 4.0e+17 cm^-3, n_i 1e+10 cm^-3
Gate doping 1e+20 cm^-3, flat band -1.0 V
W = 10 um, L = 10 um, drain 1.8 V
Mobility 400 cm2/Vs, v_sat 1e+07 cm/s
Body factor 0.4221 V^0.5, 2 phi_F = 0.9050 V
Device: case, V_P-V_S (V), V_G (V), n, I (uA), I_a (uA)
v=-10: -0.2585 0.061 1.2512 2.622e-05 2.604e-05
lowest: -0.0147 0.365 1.2162 0.2248 0.1766
zero: 0.1274 0.539 1.2015 3.596 3.596
highest: 0.4320 0.904 1.1781 33.43 37.96
v=40: 1.0341 1.608 1.1489 192.1 212.1
Neglected effects, rough or upper estimates in %: lowest, highest, v=40
Nonlinear bulk charge: -0.56, -1.01, -0.24
Degeneracy: -0.97, -3.69, -4.14
Quantum confinement: -3.92, -13.06, -12.64
Gate depletion: -0.88, -5.16, -8.40
Mobility at source, relative to depletion charge alone: -0.95, -20.44, -42.38
Velocity saturation (field ratio only, no drain charge): -0.06, -1.52, -3.83
Channel shortening (common): 0.76, 0.68, 0.52
Sum of first four sizes: 6.3, 22.9, 25.4
Oxide field (MV/cm): 1.07, 2.19, 3.84
Gate tunnelling / drain current at v=40: 1.3e-12
Reverse / forward current at v=40: 3.8e-16
PASS
```
